Appendix. Sign and null space of the static density response function

Conventions and premises

Hartree atomic units are used, with lengths in bohr and energies in hartree. N electrons move in all of three-dimensional space under the Hamiltonian

H = −½ Σᵢ ∇ᵢ² + Σᵢ v(rᵢ) + ½ Σ(i≠j) w(rᵢ − rⱼ),

where v is the potential energy of one electron in the external field and w is either the Coulomb repulsion or zero. The orthonormal eigenstates are |k⟩, with energies Eₖ, and |0⟩ is the ground state. The sum Σₖ′ runs over all states other than |0⟩ and includes an integral over the continuous spectrum. The density operator is n̂(r) = Σᵢ δ(r − rᵢ), and the ground-state density is n(r) = ⟨0|n̂(r)|0⟩. Integrals extend over all space, and functions that differ on a set of measure zero are identified. There are three premises.

(A) The ground state is nondegenerate, spin included, and a gap Δ > 0 separates E₀ from the rest of the spectrum.

(B) The probability density P(r₁, …, r_N), which is the squared modulus of the ground-state wave function summed over spins, is positive for almost every configuration.

(C) The perturbing potential δv(r) is real, bounded, static and independent of spin.

Problem 1. The response kernel

The potential is changed from v to v + λδv, with λ real, and the density becomes n + λδn + O(λ²). Find the kernel χ in

δn(r) = ∫ χ(r, r′) δv(r′) dr′,   (1)

and show that it is real and symmetric.

Solution. The Hamiltonian becomes H + λδV, with

δV = Σᵢ δv(rᵢ) = ∫ δv(r) n̂(r) dr.

By (C) the norm of δV is at most N sup|δv|. By the Rellich–Kato theorem, an isolated nondegenerate eigenvalue and its eigenvector are analytic in the strength of a bounded perturbation near λ = 0. With (A) we may therefore write the energy as E(λ) = E₀ + λE′ + … and the state as |0⟩ + λ|Ψ′⟩ + …. Normalisation makes the real part of ⟨0|Ψ′⟩ vanish, and the phase is chosen so that the imaginary part vanishes too. The terms of first order in the Schrödinger equation are

(H − E₀)|Ψ′⟩ = −(δV − E′)|0⟩.

Projection on ⟨0| gives E′ = ⟨0|δV|0⟩ = ∫ n δv dr. Projection on the other states gives

|Ψ′⟩ = −Σₖ′ |k⟩⟨k|δV|0⟩/(Eₖ − E₀).   (2)

The first-order change of the density is

δn(r) = 2 Re ⟨0|n̂(r)|Ψ′⟩ = −2 Re Σₖ′ ⟨0|n̂(r)|k⟩⟨k|δV|0⟩/(Eₖ − E₀).   (3)

Inserting δV as an integral over n̂(r′) and comparing with (1), we find

χ(r, r′) = −2 Re Σₖ′ ⟨0|n̂(r)|k⟩⟨k|n̂(r′)|0⟩/(Eₖ − E₀).   (4)

The kernel is understood under integrals with bounded functions. It is real by construction. Since n̂ is Hermitian, exchanging r and r′ turns each numerator into its complex conjugate and leaves the real part unchanged. Hence χ(r, r′) = χ(r′, r).

Problem 2. The sign

Evaluate the quadratic form

Q[δv] = ∫∫ δv(r) χ(r, r′) δv(r′) dr dr′ = ∫ δv δn dr.

Determine its sign, relate it to the energy and bound its magnitude.

Solution. In (4), the integral over r turns ⟨0|n̂(r)|k⟩ into ⟨0|δV|k⟩, and the integral over r′ turns ⟨k|n̂(r′)|0⟩ into ⟨k|δV|0⟩. These two numbers are complex conjugates, so

Q[δv] = −2 Σₖ′ |⟨k|δV|0⟩|²/(Eₖ − E₀) ≤ 0.   (5)

The inequality follows because no numerator is negative and every denominator is at least Δ.

By the Hellmann–Feynman theorem, dE/dλ is the integral of δv times the density at strength λ. A second derivative at λ = 0 gives

d²E/dλ² = ∫ δv δn dr = Q[δv].   (6)

The second-order term of the energy is therefore ½λ²Q, and it is not positive.

For the bound, introduce the variance of δV in the ground state. Completeness of the states gives

σ² = Σₖ′ |⟨k|δV|0⟩|² = ⟨0|δV²|0⟩ − ⟨0|δV|0⟩².

The Cauchy–Schwarz inequality gives [Σᵢ δv(rᵢ)]² ≤ N Σᵢ δv(rᵢ)² at every configuration. Averaging with P yields σ² ≤ N ∫ n δv² dr. Replacing each denominator in (5) by Δ then gives

0 ≤ −Q[δv] ≤ 2σ²/Δ ≤ (2N/Δ) ∫ n δv² dr.   (7)

In particular, the sum in (5) converges for every bounded δv.

Problem 3. The case of equality

Show that Q[δv] = 0 if and only if δv is constant.

Solution. If δv equals a constant c, then δV = Nc. Orthogonality gives ⟨k|δV|0⟩ = Nc⟨k|0⟩ = 0 for every excited state, and Q vanishes.

Conversely, let Q = 0. The terms of (5) have one sign and cannot cancel, so δV|0⟩ has no component orthogonal to |0⟩. Because the states are complete,

δV|0⟩ = K|0⟩, with K = ⟨0|δV|0⟩.   (8)

The operator δV multiplies the wave function by a function of the positions. Taking the squared modulus of (δV − K)|0⟩ and summing over spins therefore gives

[δv(r₁) + … + δv(r_N) − K]² P(r₁, …, r_N) = 0

almost everywhere. By (B) the factor P can be divided out, which leaves

δv(r₁) = K − δv(r₂) − … − δv(r_N)

for almost every configuration. By Fubini's theorem there is a choice of r₂, …, r_N for which this equation holds at almost every r₁. With that choice fixed, the right side is a number independent of r₁. Thus δv is constant, with the value K/N. For N = 1 the equation reads δv = K directly. The interaction w has not entered the argument, so for interacting and for independent electrons alike

Q[δv] < 0 for every nonconstant δv.   (9)

As a consequence, let δv equal −U, with U > 0, inside a bounded region of positive volume, and zero outside. Then Q is −U times the integral of δn over the region. By (9) that integral is positive: lowering the potential in a region raises the number of electrons in it at first order.

Problem 4. Sum rules and the inverse

Show that χ integrates to zero over either argument. Find its null space, and state in what sense it has an inverse.

Solution. The integral of n̂(r) is the number N, so ∫ ⟨k|n̂(r)|0⟩ dr = N⟨k|0⟩ = 0 for every excited state. Applied to either factor in (4), this gives

∫ χ(r, r′) dr′ = 0,   ∫ χ(r, r′) dr = 0.   (10)

The first relation says that a constant shift of the potential leaves the density unchanged. The second says that ∫ δn dr = 0 for every δv, which is conservation of the electron number. The symmetry of χ turns each into the other.

The constants thus belong to the null space. If δv is any member of the null space, then δn = 0, hence Q = ∫ δv δn dr = 0, and δv is constant by Problem 3. The null space consists of the constants and nothing else.

By linearity, two perturbations give the same δn if and only if they differ by a constant. Group the bounded potentials into classes whose members differ by constants. Then χ maps these classes one-to-one onto its range, and every function in the range has zero integral. The inverse χ⁻¹ is defined on that range and returns a class. A single potential is selected by one further condition, such as

∫ n δv dr = 0.

This condition is met by subtracting the constant (1/N) ∫ n δv dr, and it sets the first-order energy E′ to zero.

For a nonzero δn in the range, the number ∫ δn χ⁻¹δn dr does not depend on the member of the class that is used, because δn integrates to zero. It equals Q[δv] for a nonconstant δv and is negative by (9). So χ is negative definite on potentials modulo constants, and χ⁻¹ is negative definite on its range.

Problem 5. Potentials with an arbitrarily weak response

Measure a density change by ∫ |δn| dr, and measure a class of potentials by the smallest value of sup|δv − c| over constants c. Show that χ⁻¹ is unbounded in these norms.

Solution. Let s(r) be the sign of δn(r). The operator Σᵢ s(rᵢ) has norm at most N, so the first form of (3) gives ∫ |δn| dr ≤ 2N‖Ψ′‖. Equation (2) gives ‖Ψ′‖ ≤ σ/Δ. With the bound on σ from Problem 2,

∫ |δn| dr ≤ (2N/Δ) [N ∫ n δv² dr]^(1/2).   (11)

Take δv = U > 0 inside a ball of fixed radius and volume Ω, and δv = 0 outside. Its distance from the constants is U/2 wherever the ball lies. If ν is the mean number of electrons in the ball, then ∫ n δv² dr = U²ν. The density is integrable, so ν tends to zero as the ball is moved to infinity. By (11) the density change tends to zero while the norm of the potential stays at U/2. No finite bound on χ⁻¹ exists.

For the same potentials, (7) and (9) give

0 < −Q[δv]/∫ δv² dr ≤ 2Nν/(ΩΔ).

The quotient Q/∫ δv² dr therefore comes arbitrarily close to zero from below, although no nonconstant potential makes it vanish.

Problem 6. Independent electrons in a finite basis

Set w = 0, as for the Kohn–Sham system, whose response χₛ is taken with respect to the total one-electron potential. Expand the orbitals in L real, linearly independent functions. The lowest Nₒ = N/2 orbitals are doubly occupied, and a gap Δ > 0 separates them from the Nᵥ = L − Nₒ virtual orbitals. Which of the preceding results survive?

Solution. Let h be the matrix of −½∇² + v in the basis and S the overlap matrix. The equation hc = εSc gives real orthonormal orbitals φ with energies ε. The index i now labels occupied orbitals and a labels virtual ones. Write δvᵢₐ = ∫ φᵢ δv φₐ dr.

The derivation of (2) to (6) uses the eigenvalue equation and an orthonormal set of eigenstates, so it holds within the space of determinants built from the L orbitals. The one-electron operator δV connects the ground determinant to those excited determinants in which one electron has moved from some i to some a. Each pair ia occurs once for each spin direction, with excitation energy εₐ − εᵢ and with a matrix element of magnitude |δvᵢₐ|. Equations (3) and (5) become

δn(r) = −4 Σᵢₐ φᵢ(r) φₐ(r) δvᵢₐ/(εₐ − εᵢ),   (12)

Q[δv] = −4 Σᵢₐ δvᵢₐ²/(εₐ − εᵢ) ≤ 0.   (13)

The sign survives. The sum rules (10) survive as well, because ∫ φᵢφₐ dr = 0. This orthogonality makes (12) integrate to zero, and it makes δvᵢₐ vanish for a constant.

The condition for equality changes. From (13), Q = 0 is equivalent to

δvᵢₐ = 0 for all NₒNᵥ pairs.   (14)

These are finitely many homogeneous linear conditions. Any set of more than NₒNᵥ linearly independent bounded functions that vanish at infinity has a nonzero combination satisfying them, and that combination is not constant. The step of Problem 3 that is lost is (8). In the finite basis, Q = 0 makes the projection of δV|0⟩ on the space of determinants proportional to |0⟩, and it puts no condition on the part outside that space.

A potential that satisfies (14) also leaves the density unchanged at finite strength. In the basis of the orbitals, the perturbed one-electron matrix splits into an occupied block and a virtual block. Let W be the difference between the largest and the smallest eigenvalue of the matrix of δv in that basis. By Weyl's inequality, the top level of the occupied block and the bottom level of the virtual block approach each other by at most |λ|W. For |λ|W < Δ the occupied space therefore stays the same, and so does the density. The energy is twice the trace of the occupied block:

E(λ) = E₀ + λ ∫ n δv dr.   (15)

Problem 7. The response matrix and its inversion

Expand the potential as δv = Σₜ bₜgₜ in M real, bounded, square-integrable and linearly independent functions gₜ. Find the matrix of χₛ and a bound on its rank. Then find the potential that produces prescribed moments dₜ = ∫ gₜ δn dr.

Solution. Define B(ia, t) = ∫ φᵢ gₜ φₐ dr, so that δvᵢₐ = Σₜ B(ia, t) bₜ. Equations (12) and (13) give d = Xb and Q = bᵀXb, with

Xₜᵤ = −4 Σᵢₐ B(ia, t) B(ia, u)/(εₐ − εᵢ).   (16)

The matrix X is symmetric and negative semidefinite. Its null vectors are those of B, which has NₒNᵥ rows, so its rank is at most NₒNᵥ. Appending the constant function to the set would add a row and a column of zeros.

Let Oₜᵤ = ∫ gₜgᵤ dr and solve

Xb = xOb, with bᵀOb = 1.   (17)

Order the eigenvalues as x₁ ≤ x₂ ≤ … ≤ 0. The eigenvectors define orthonormal potentials f₁, f₂, … with Q[fₘ] = xₘ. The eigenvalues are the stationary values of Q/∫ δv² dr on the span of the gₜ, so they do not depend on how these functions are scaled or combined. Their unit is hartree⁻¹ bohr⁻³. If M > NₒNᵥ, at least M − NₒNᵥ of them are zero. We call an eigenvalue near-null if it is nonzero and its magnitude is less than a thousandth of |x₁|.

If no eigenvalue is zero, expansion of d = Xb in the eigenvectors gives

δv(r) = Σₘ fₘ(r) (1/xₘ) ∫ fₘ δn dr′.   (18)

An error in the moment of δn along fₘ enters the potential multiplied by 1/xₘ.

Problem 8. A model of LiH in a small Gaussian basis

Place the Li nucleus at z = 0 and the H nucleus at z = R on the z axis, with an assumed distance R = 3.0 bohr. Four independent electrons move in the assumed potential

v(r) = −[3 − 2 erf(√β₁ r_Li)]/r_Li − [1 − erf(√β₂ r_H)]/r_H,

where r_Li and r_H are the distances from the nuclei. Each nucleus is screened by a Gaussian cloud, of two electrons on Li and one on H, with assumed exponents β₁ = 1.0 bohr⁻² and β₂ = 0.25 bohr⁻². All numbers below belong to this model.

Take five normalised s-type Gaussians,

gⱼ(r) = (2αⱼ/π)^(3/4) exp(−αⱼ|r − Rⱼ|²),

with centres Rⱼ on the axis at heights zⱼ and with these assumed exponents, in bohr⁻²:

g₁: on Li, α₁ = 2.0
g₂: on Li, α₂ = 0.05
g₃: on H, α₃ = 1.0
g₄: on H, α₄ = 0.15
g₅: at the midpoint, α₅ = 0.4

Orbital basis I consists of g₁ to g₄, and orbital basis II consists of all five. The first M of the same functions are used to expand the potential. Find the integrals needed in (16) and the orbital energies.

Solution. For a pair j, l define

p = αⱼ + αₗ,   μ = αⱼαₗ/p,   D = zⱼ − zₗ,   Z = (αⱼzⱼ + αₗzₗ)/p.

Completing the square shows that gⱼgₗ is a Gaussian of exponent p, centred on the axis at height Z, whose integral is

Sⱼₗ = [2√(αⱼαₗ)/p]^(3/2) exp(−μD²).

A Gaussian cloud of unit charge and exponent p has, at distance y from its centre, the potential

u(p, y) = erf(√p y)/y, with u(p, 0) = 2√(p/π).

The convolution of two such clouds with exponents p and β is a cloud of exponent pβ/(p + β). Put p₁ = pβ₁/(p + β₁) and p₂ = pβ₂/(p + β₂). For the kinetic energy, −½∇²gₗ = (3αₗ − 2αₗ²|r − Rₗ|²)gₗ, and the mean of |r − Rₗ|² over the product Gaussian is 3/(2p) + (αⱼD/p)². Together these give

hⱼₗ = Sⱼₗ [μ(3 − 2μD²) − 3u(p, Z) + 2u(p₁, Z) − u(p, R − Z) + u(p₂, R − Z)].

Completing the square once more gives

∫ gⱼgₜgₗ dr = Sⱼₗ (2αₜ/π)^(3/4) [p/(p + αₜ)]^(3/2) exp[−pαₜ(Z − zₜ)²/(p + αₜ)].

Contracting this integral with the coefficients of φᵢ and φₐ gives B(ia, t). The matrix O is the overlap matrix of the first M Gaussians.

The equation hc = εSc has the following eigenvalues, in hartree:

Basis I: −1.79, −0.334, −0.150, 0.716
Basis II: −1.82, −0.338, −0.157, 0.339, 0.769

The two lowest orbitals are doubly occupied. The gap is 0.184 hartree in basis I and 0.181 hartree in basis II, so the ground determinant is nondegenerate in both. In basis I the lowest orbital has an overlap of magnitude 0.992 with g₁, and we call it the core orbital. The second is called the valence orbital. The number of pairs NₒNᵥ is 4 in basis I and 6 in basis II.

Problem 9. The near-null eigenvalue of the LiH model

Find the eigenvalues (17) for basis I with M = 4 and M = 5, and for basis II with M = 5. Check (16) against the energy. For basis I with M = 4, determine the origin of the weakest response and its effect on the inversion.

Solution. Equations (16) and (17) give, in hartree⁻¹ bohr⁻³:

Basis I, M = 4: −0.192, −0.0225, −0.00771, −4.90 × 10⁻⁷
Basis I, M = 5: −0.193, −0.0226, −0.00832, −5.39 × 10⁻⁵, 0
Basis II, M = 5: −0.187, −0.0586, −0.0474, −0.00611, −2.44 × 10⁻⁶

No eigenvalue is positive, as (13) requires. The zero in the second line is the one demanded by the rank bound, since five functions are subject to four conditions.

For the check, take δv = g₁ − g₂ + g₃ − g₄ + g₅ in basis I. Equation (16) gives Q = −0.1497 hartree. Independently, E(λ) is twice the sum of the two lowest eigenvalues of the perturbed one-electron problem. The second difference [E(λ) − 2E₀ + E(−λ)]/λ² at λ = 0.002 is −0.1497 hartree, in agreement with (6).

For basis I with M = 4, the ratio of the extreme eigenvalues is κ = x₁/x₄ = 3.91 × 10⁵. It exceeds a thousand, so x₄ is near-null. To separate the effect of the denominators in (13) from that of the numerators, let Tₘ be the sum of the four squared elements δvᵢₐ² for the potential fₘ. Let Δ′ be the largest of the four excitation energies, the smallest being Δ. Then |x₁| ≤ 4T₁/Δ and |x₄| ≥ 4T₄/Δ′, so that

T₁/T₄ ≥ κΔ/Δ′.

Here Δ′/Δ = 13.6, and T₄ is smaller than T₁ by a factor of at least 2.88 × 10⁴. The spread of the excitation energies is thus too small to account for κ. The potential f₄ has the same norm as f₁, but its overlaps with the four products φᵢφₐ are smaller. The two pairs that start from the valence orbital supply a fraction 0.0041 of x₄, and the larger part comes from the two core pairs.

In the inversion (18), the moment along f₁ is multiplied by a factor of magnitude 5.21 hartree bohr³, and the moment along f₄ by one of magnitude 2.04 × 10⁶ hartree bohr³. Equal errors in these two moments produce errors in the potential whose norms stand in the ratio κ.

Problem 10. A nonconstant null potential of the LiH model

Construct the potential f₀ that belongs to the zero eigenvalue of basis I with M = 5. Test it at finite strength, and compare it with a constant when the orbital basis is enlarged.

Solution. The first four columns of B form an invertible matrix, because no eigenvalue vanishes for M = 4. The conditions (14) therefore fix b₁ to b₄ in terms of b₅. With bᵀOb = 1 and b₅ > 0, the coefficients of f₀ are

b₁ = 0.0220, b₂ = −0.978, b₃ = 0.0253, b₄ = −0.143, b₅ = 0.130.

This potential has unit norm and vanishes at infinity, so it is not constant.

At strength λ = 0.05 in basis I, λW = 5.34 × 10⁻⁴ hartree, which is less than the gap of 0.184 hartree. By Problem 6 the density is unchanged. Diagonalising the perturbed problem gives E(λ) − E₀ = −0.0088782 hartree, and the linear term of (15) is λ ∫ n f₀ dr = −0.0088782 hartree. Within basis I, the potentials v and v + λf₀ have the same ground-state density although their difference is not constant.

In basis II the same function gives Q[f₀] = −5.50 × 10⁻⁵ hartree, which is negative. All five eigenvalues for basis II are negative as well, so no nonzero combination of the five Gaussians is a null potential there. The zero eigenvalue of f₀ is thus a property of orbital basis I. A constant potential has δvᵢₐ = 0 by orthogonality and gives Q = 0 in both bases, and by Problem 3 the constants make up the whole null space when the states are complete and (A) to (C) hold.